# Thermopower of a degenerate electron gas with constant relaxation time

## Problem

A conducting oxide film has \(n=10^{20}\ \mathrm{cm^{-3}}\) electrons in one isotropic parabolic band, with effective mass \(m=0.3\,m_e\) and two spin states. The electrons scatter elastically, with a relaxation time \(\tau\) that does not depend on energy. The temperature is \(T=300\) K.

1. Find the Fermi energy and decide whether the gas is degenerate.
2. Derive the thermopower \(S\) from the condition that no current flows.
3. Evaluate \(|S|\) to leading order in \(k_BT/E_F\).
4. Find the first correction at fixed density, and say where the leading formula stops being useful.
5. Show what the formula for a dilute classical gas would give, and why it fails here.
6. Taking the film to be electron-doped In2O3, estimate how far energy-dependent scattering and a nonparabolic band move the result.

Take \(e>0\), so the electron charge is \(-e\), and measure energies from the band edge.

## Solution

### 1. Fermi energy

At zero temperature the electrons fill a sphere of radius \(k_F\) in wavevector space. With two spin states per wavevector,

\[
n=\frac{2}{(2\pi)^3}\,\frac{4\pi k_F^3}{3}=\frac{k_F^3}{3\pi^2},
\qquad k_F=(3\pi^2n)^{1/3}.
\]

The density is \(0.1\ \mathrm{nm^{-3}}\), so \(k_F=(2.961)^{1/3}=1.436\ \mathrm{nm^{-1}}\). With \(\hbar^2/2m_e=0.0381\ \mathrm{eV\,nm^2}\),

\[
E_F=\frac{\hbar^2k_F^2}{2m}=\frac{0.0381\times1.436^2}{0.3}\ \mathrm{eV}=0.262\ \mathrm{eV}.
\]

The thermal energy is \(k_BT=0.02585\) eV. Their ratio is

\[
t=\frac{k_BT}{E_F}=0.0987 .
\]

The gas is degenerate, and an expansion in \(t\) is reasonable. Since \(t\) is not extremely small, the first correction deserves a calculation.

### 2. Thermopower from zero current

Let the temperature and the electrostatic potential \(\phi\) vary slowly along \(x\). The field is \(E_x=-\phi'\), where a prime on \(\phi,\mu,T\) means \(d/dx\). The steady Boltzmann equation in the relaxation-time approximation is

\[
v_x\frac{\partial f}{\partial x}-\frac{eE_x}{\hbar}\frac{\partial f}{\partial k_x}=-\frac{f_1}{\tau},\qquad f=f_0+f_1 .
\]

Here \(f_0=[e^{(\varepsilon-\mu)/k_BT}+1]^{-1}\) is the local equilibrium distribution. For weak gradients \(f_1\) is small, and \(f\) may be replaced by \(f_0\) on the left.

The distribution \(f_0\) depends on position through \(\mu(x)\) and \(T(x)\). Its argument \((\varepsilon-\mu)/k_BT\) has the derivative \(-[\mu'+(\varepsilon-\mu)T'/T]/k_BT\), so

\[
\frac{\partial f_0}{\partial x}=\left(-\frac{\partial f_0}{\partial\varepsilon}\right)\left[\mu'+\frac{\varepsilon-\mu}{T}T'\right].
\]

In the field term, \(\partial\varepsilon/\partial k_x=\hbar v_x\) gives

\[
-\frac{eE_x}{\hbar}\frac{\partial f_0}{\partial k_x}=eE_xv_x\left(-\frac{\partial f_0}{\partial\varepsilon}\right).
\]

Adding the two terms and multiplying by \(-\tau\),

\[
f_1=-\tau v_x\left(-\frac{\partial f_0}{\partial\varepsilon}\right)
\left[\bar\mu'+\frac{\varepsilon-\mu}{T}T'\right],
\qquad \bar\mu=\mu-e\phi .
\]

The combination \(\bar\mu'=\mu'+eE_x\) is the gradient of the electrochemical potential.

The current density is \(-e\) times the sum of \(v_xf_1\) over all states. In an isotropic band the directional average of \(v_x^2\) is \(v^2/3\). With \(g(\varepsilon)\) the density of states, define the weight

\[
\Sigma(\varepsilon)=v^2(\varepsilon)\,g(\varepsilon)\,\tau(\varepsilon).
\]

Setting the current to zero then gives

\[
\bar\mu'\int\Sigma\left(-\frac{\partial f_0}{\partial\varepsilon}\right)d\varepsilon
+\frac{T'}{T}\int(\varepsilon-\mu)\,\Sigma\left(-\frac{\partial f_0}{\partial\varepsilon}\right)d\varepsilon=0 .
\]

A voltmeter responds to the electrochemical potential and reads differences of \(V=-\bar\mu/e\). With the convention \(S=-\Delta V/\Delta T\), we have \(S=\bar\mu'/(eT')\), and therefore

\[
\boxed{S=-\frac{\langle\varepsilon-\mu\rangle}{eT}}
\]

The brackets mean an average with weight \(\Sigma(-\partial f_0/\partial\varepsilon)\). Thermopower thus measures the mean energy, relative to \(\mu\), of the electrons that carry the current.

For a parabolic band \(v^2\propto\varepsilon\) and \(g\propto\varepsilon^{1/2}\). With constant \(\tau\), \(\Sigma\propto\varepsilon^{3/2}\). The value of \(\tau\) cancels between numerator and denominator. It sets the conductivity but not \(S\).

### 3. Leading degenerate value

Put \(x=(\varepsilon-\mu)/k_BT\), which from here on is an energy variable and no longer a position. The thermal weight becomes

\[
w(x)=-\frac{d}{dx}\frac{1}{e^x+1}=\frac{1}{4\cosh^2(x/2)} .
\]

It is even in \(x\) and has unit area. The lower limit \(x=-\mu/k_BT\) may be moved to \(-\infty\), at a cost that is exponentially small in \(\mu/k_BT\). Here it is about 0.2% of the second moment. The second moment follows from integration by parts and a geometric series:

\[
\int_{-\infty}^{\infty}x^2w\,dx=4\int_0^\infty\frac{x\,dx}{e^x+1}
=4\left(1-\frac1{2^2}+\frac1{3^2}-\dots\right)=4\,\frac{\pi^2}{12}=\frac{\pi^2}{3}.
\]

Near the chemical potential, \(\Sigma(\varepsilon)\simeq\Sigma(\mu)+k_BT\,x\,\Sigma'(\mu)\), where \(\Sigma'=d\Sigma/d\varepsilon\). The constant term contributes nothing to the mean of \(x\), because \(xw\) is odd. If \(\Sigma\) were flat, electrons above and below \(\mu\) would cancel. The slope leaves

\[
\langle\varepsilon-\mu\rangle\simeq\frac{\pi^2}{3}(k_BT)^2\,\frac{\Sigma'(\mu)}{\Sigma(\mu)} .
\]

For \(\Sigma\propto\varepsilon^{3/2}\) the logarithmic slope is \(3/(2\mu)\), and \(\mu=E_F\) to this order. Hence

\[
|S|\simeq\frac{1}{eT}\,\frac{\pi^2}{3}(k_BT)^2\,\frac{3}{2E_F}
=\frac{\pi^2}{2}\,\frac{k_B}{e}\,\frac{k_BT}{E_F}.
\]

With \(k_B/e=86.17\ \mathrm{\mu V/K}\),

\[
\boxed{|S|\simeq4.935\times86.17\times0.0987\ \mathrm{\mu V/K}=42.0\ \mathrm{\mu V/K}}
\]

The sign is negative: higher-energy electrons carry current more effectively, diffuse from hot to cold, and leave the cold end negative. Since \(E_F\propto n^{2/3}/m\), the leading result scales as \(mTn^{-2/3}\).

### 4. First correction and range of use

Let \(\eta=\mu/k_BT\), so that \(\varepsilon=\mu(1+x/\eta)\). The binomial series is

\[
\left(1+\frac{x}{\eta}\right)^{3/2}=1+\frac{3x}{2\eta}+\frac{3x^2}{8\eta^2}-\frac{x^3}{16\eta^3}+\dots
\]

The fourth moment of \(w\) is also needed:

\[
\int_{-\infty}^{\infty}x^4w\,dx=8\int_0^\infty\frac{x^3dx}{e^x+1}=8\times6\times\frac{7\pi^4}{720}=\frac{7\pi^4}{15}.
\]

Call \(D\) the integral of the series times \(w\), and \(N\) the same integral with an extra factor \(x\). Odd powers integrate to zero, so

\[
D=1+\frac{\pi^2}{8\eta^2}+\dots,\qquad
N=\frac{\pi^2}{2\eta}-\frac{7\pi^4}{240\eta^3}+\dots
\]

Dividing, with \(1/D\simeq1-\pi^2/8\eta^2\),

\[
\frac{e|S|}{k_B}=\frac ND=\frac{\pi^2}{2\eta}-\left(\frac{7}{240}+\frac{1}{16}\right)\frac{\pi^4}{\eta^3}
=\frac{\pi^2}{2\eta}-\frac{11\pi^4}{120\,\eta^3}.
\]

This holds at given \(\mu\), but in the film \(n\) is fixed and \(\mu\) moves. The density is proportional to

\[
\int\varepsilon^{1/2}f_0\,d\varepsilon=\frac23\int\varepsilon^{3/2}\left(-\frac{\partial f_0}{\partial\varepsilon}\right)d\varepsilon=\frac23\,\mu^{3/2}D .
\]

Its zero-temperature value is \(\tfrac23E_F^{3/2}\). Equating the two gives \(\mu=E_FD^{-2/3}\), or

\[
\mu\simeq E_F\left(1-\frac{\pi^2t^2}{12}\right),\qquad
\frac1\eta=\frac{tE_F}{\mu}\simeq t\left(1+\frac{\pi^2t^2}{12}\right).
\]

Substitution yields

\[
\frac{e|S|}{k_B}=\frac{\pi^2t}{2}+\left(\frac1{24}-\frac{11}{120}\right)\pi^4t^3
=\frac{\pi^2t}{2}\left(1-\frac{\pi^2t^2}{10}\right).
\]

For \(t=0.0987\) the correction is \(-0.96\%\) of the leading value, and \(|S|=41.6\ \mathrm{\mu V/K}\). The average in part 2 can also be evaluated without expansion, by Gauss–Legendre quadrature over wavevector, with \(\mu\) solved numerically so that the density stays fixed. This gives \(\mu=0.260\) eV and \(S=-41.55\ \mathrm{\mu V/K}\), which is \(1.0\%\) smaller in magnitude than the leading value. Below, "full" means this kind of integral.

The error of the leading formula grows as \(t^2\) at first. Keep the mass and the constant \(\tau\), and change one condition at a time:

- At 600 K and the same density, the leading formula gives \(84.0\ \mathrm{\mu V/K}\) and the full integral \(80.1\ \mathrm{\mu V/K}\).
- At 300 K and \(10^{19}\ \mathrm{cm^{-3}}\), \(t=0.46\). The leading formula gives \(195\ \mathrm{\mu V/K}\) and the full integral \(156\ \mathrm{\mu V/K}\), so the leading value is 25% too high relative to the full one.

For this model the leading formula is therefore good to about 5% at \(t\simeq0.2\), and is only a rough estimate once \(t\) approaches 0.5.

The result also has a thermodynamic reading. The mean energy per electron is the ratio of \(\int\varepsilon^{3/2}f_0\,d\varepsilon\) to \(\int\varepsilon^{1/2}f_0\,d\varepsilon\). Integrating the numerator by parts and expanding \((1+x/\eta)^{5/2}\) to second order,

\[
U=\frac35\,\frac{\mu^{5/2}}{E_F^{3/2}}\left(1+\frac{5\pi^2}{8\eta^2}\right)
\simeq\frac35E_F\left(1-\frac{5\pi^2t^2}{24}+\frac{5\pi^2t^2}{8}\right)
=\frac35E_F\left(1+\frac{5\pi^2t^2}{12}\right).
\]

Its temperature derivative at fixed density is the heat capacity per electron, \(c=\tfrac{\pi^2}{2}k_Bt\). For constant \(\tau\) and to leading order, \(|S|=c/e\). Here \(\tfrac{\pi^2}{2}t=0.49\), so the thermopower is about half of \(k_B/e\). It falls in proportion to \(t\) because only electrons within a few \(k_BT\) of the Fermi energy can be thermally excited.

### 5. The dilute classical formula

If \(e^{\mu/k_BT}\ll1\), then \(f_0\simeq e^{(\mu-\varepsilon)/k_BT}\). With \(\Sigma\propto\varepsilon^{3/2}\), the mean transported energy is

\[
\langle\varepsilon\rangle=k_BT\,\frac{\int_0^\infty y^{5/2}e^{-y}dy}{\int_0^\infty y^{3/2}e^{-y}dy}=\frac52k_BT ,
\]

where one integration by parts relates the two integrals. The density in this limit is \(n=N_ce^{\mu/k_BT}\), with

\[
N_c=2\left(\frac{mk_BT}{2\pi\hbar^2}\right)^{3/2}=4.12\times10^{18}\ \mathrm{cm^{-3}} .
\]

Therefore \(\mu=k_BT\ln(n/N_c)\) and

\[
|S|=\frac{k_B}{e}\left[\frac52+\ln\frac{N_c}{n}\right]\qquad(n\ll N_c).
\]

At \(n=10^{20}\ \mathrm{cm^{-3}}\) the bracket is \(2.5-3.19=-0.69\), and the formula returns \(-59\ \mathrm{\mu V/K}\) for a magnitude. The reason is visible in the occupation it assumes. At the band edge that would be \(e^{\mu/k_BT}=n/N_c\simeq24\) electrons per state, where the Pauli principle allows one.

### 6. What changes in an In2O3 film

**Energy-dependent scattering.** Suppose \(\tau\propto\varepsilon^r\) near \(E_F\). Then \(\Sigma\propto\varepsilon^{3/2+r}\), its logarithmic slope is \((3/2+r)/E_F\), and the leading thermopower becomes

\[
|S|_r=|S|_{r=0}\left(1+\frac{2r}{3}\right).
\]

For acoustic phonons, with a constant coupling strength and nearly elastic collisions, the scattering rate follows the density of final states, \(1/\tau\propto\varepsilon^{1/2}\). Then \(r=-1/2\) and the leading value drops to \(28.0\ \mathrm{\mu V/K}\). The full integral gives \(28.2\ \mathrm{\mu V/K}\).

Charged donors act in the opposite direction. In the Born approximation, a screened Coulomb potential scatters through wavevector \(q\) with probability proportional to \((q^2+q_s^2)^{-2}\), where \(1/q_s\) is the screening length. A collision through angle \(\theta\) has \(q^2=2k^2(1-\cos\theta)\) and removes a fraction \(1-\cos\theta\) of the forward momentum. The density of final states is proportional to \(k\), so

\[
\frac1\tau\propto k\int_{-1}^{1}\frac{(1-c)\,dc}{[2k^2(1-c)+q_s^2]^2},\qquad c=\cos\theta .
\]

Substitute \(s=2k^2(1-c)/q_s^2\), which runs from 0 to \(b=4k^2/q_s^2\):

\[
\frac1\tau\propto\frac{1}{k^3}\int_0^b\frac{s\,ds}{(1+s)^2}=\frac{L(b)}{k^3},
\qquad L(b)=\ln(1+b)-\frac{b}{1+b}.
\]

Now \(k^3\propto\varepsilon^{3/2}\), \(b\propto\varepsilon\) at fixed \(q_s\), and \(dL/db=b/(1+b)^2\). The local exponent is

\[
r=\frac{d\ln\tau}{d\ln\varepsilon}=\frac32-\frac{1}{L(b)}\left(\frac{b}{1+b}\right)^2 .
\]

Thomas–Fermi screening has \(q_s^2=e^2g(E_F)/(\epsilon_0\epsilon_r)\), with \(g(E_F)=3n/(2E_F)\). A rough relative permittivity \(\epsilon_r=9\) gives a screening length of 0.93 nm and \(b=7.16\) at \(k_F\). Then \(L=1.22\) and \(r=0.87\). The leading thermopower rises to \(66\ \mathrm{\mu V/K}\), and the full integral at 300 K, with \(q_s\) held fixed, gives \(64.5\ \mathrm{\mu V/K}\). Fast electrons are deflected less by the donors, which strengthens the advantage of electrons above \(\mu\). The Born approximation is itself rough at this density: exact phase shifts for the same screened attractive potential give \(r\simeq1.06\) and \(|S|\simeq69\ \mathrm{\mu V/K}\), about 5 \(\mathrm{\mu V/K}\) higher.

**Nonparabolic band.** Let \(\varepsilon(1+\alpha\varepsilon)=\hbar^2k^2/2m_0\), with a rough \(\alpha=0.4\ \mathrm{eV^{-1}}\). Differentiation gives \(d\varepsilon/dk=\hbar^2k/[m_0(1+2\alpha\varepsilon)]\), so the mass \(\hbar k/v\) is \(m_0(1+2\alpha\varepsilon)\). Hold this mass at \(m=0.3\,m_e\) at the Fermi level, keep \(n\) and constant \(\tau\), and let \(E_F\) still denote \(\hbar^2k_F^2/2m\).

Squaring the mass ratio \(\rho=m/m_0=1+2\alpha\varepsilon\) and using the band equation gives \(\rho^2=1+4\alpha E_F\rho\). Its positive root is \(\rho=1.23\), so the band-edge mass is \(m_0=0.244\,m_e\).

Since \(g\propto k^2/(d\varepsilon/dk)\), the weight is \(\Sigma\propto k^2\,d\varepsilon/dk\propto k^3/(1+2\alpha\varepsilon)\). At the Fermi level \(d\ln k/d\varepsilon=m/\hbar^2k_F^2=1/(2E_F)\), and

\[
\frac{\Sigma'}{\Sigma}=\frac{3}{2E_F}-\frac{2\alpha}{\rho}
=\frac{3}{2E_F}\left[1-\frac43\,\alpha E_F\frac{m_0}{m}\right].
\]

The bracket is 0.89, which lowers the leading value to \(37.2\ \mathrm{\mu V/K}\). The full integral gives \(37.1\ \mathrm{\mu V/K}\). If \(0.3\,m_e\) is instead taken as the band-edge mass, the full integral gives about \(45\ \mathrm{\mu V/K}\), so the direction of the shift depends on where the mass is specified. These shifts hold for constant \(\tau\) only. When the scattering rate follows the density of final states, \(g\propto k\,(1+2\alpha\varepsilon)\), the relaxation time carries a further factor \(1/(1+2\alpha\varepsilon)\) and the reduction grows. With the mass \(0.3\,m_e\) at the Fermi level, and ignoring changes of the Bloch functions, the full integral falls from 28.2 to about \(19\ \mathrm{\mu V/K}\) for acoustic phonons and from 64.5 to about \(56\ \mathrm{\mu V/K}\) for charged donors in the Born approximation.

**Disorder.** For a rough mobility \(u=40\ \mathrm{cm^2/Vs}\), the relaxation time is \(\tau=mu/e=6.8\) fs and the mean free path is \(\ell=\hbar k_F\tau/m=3.8\) nm. Then \(k_F\ell=5.4\), so an electron travels nearly one Fermi wavelength, \(2\pi/k_F\), between collisions. The level broadening \(\hbar/\tau=0.096\) eV is below \(E_F\) but exceeds \(k_BT\). The Boltzmann picture is usable as an estimate, but corrections from disorder need not be small, and they are not computed here.

**Reading the result for a real film.** A density of \(10^{20}\ \mathrm{cm^{-3}}\), a mass of 0.3 and a mobility of some tens of \(\mathrm{cm^2/Vs}\) are reasonable rough values for electron-doped In2O3. Among the changes evaluated here, the energy dependence of \(\tau\) matters most. For the parabolic band, changing the scattering mechanism alone moves \(|S|\) from about 28 to between 65 and 70 \(\mathrm{\mu V/K}\), far more than the 1% correction for finite degeneracy. In the nonparabolic band with the mass fixed at the Fermi level, both ends lie about \(9\ \mathrm{\mu V/K}\) lower (about 19, and about 56 in the Born approximation). The upper end assumes that charged donors alone limit the mobility. With one singly charged donor per electron, the phase-shift calculation gives a mobility of about \(120\ \mathrm{cm^2/Vs}\) at 300 K, so a film with \(40\ \mathrm{cm^2/Vs}\) has other strong scattering and need not reach that end. Polar optical phonons scatter inelastically, and a phonon flow can drag electrons along; neither effect is included. The value \(42\ \mathrm{\mu V/K}\) therefore answers the stated problem and serves as a reference for a film. A mass inferred from a measured thermopower through the leading formula inherits the uncertainty in \(r\), because for a parabolic band the formula contains the product \(m(1+2r/3)\); nonparabolicity adds a further uncertainty.
